Opposing-pressure balance and precursor leakage in a spatial-deposition gap, part 1

(Sections cited here and not found follow in the second part.)

**A. The pressure that balances wall drag**

A wall moving at speed U drags gas through a thin gap of height h and length L. The net gas flow is brought to zero by an opposing pressure difference

Δp₀ = 6μUL/h². (A1)

Here μ is the viscosity of the gas. The pressure must be higher at the end towards which the wall moves. The word "net" is essential: at this pressure difference gas still moves forward beside the moving wall and returns beside the fixed one. A precursor carried in the gas can therefore still leak through the gap. Part A derives the balance and its corrections, and Part B calculates the leakage.

**Geometry and assumptions**

The fixed surface is the flat land of an injector head, at y = 0. The moving surface is the substrate, at y = h, and it travels in the +x direction. The land begins at x = 0, the precursor side, and ends at x = L, the purge side. Define

Δp = p(L) − p(0).

A positive Δp pushes gas towards negative x, against the drag. All velocities are measured relative to the head, because the quantity of interest is the flow past the land.

The flow is steady, laminar and isothermal. The gap is horizontal, uniform, much longer than it is high, and wide enough for flow through its side edges to be neglected. The gas first has constant density and no slip at the walls; both restrictions are examined below. The algebra is classical and contains no unit-dependent constants, so it holds in atomic units or in any other consistent set. The example uses engineering units.

**Force balance**

Consider a slab of gas with length dx, thickness dy and unit width. The pressure on its left face pushes it forward and the pressure on its right face pushes it back. The resulting force is

[p(x) − p(x + dx)] dy = −(dp/dx) dx dy.

The shear stress is τ = μ du/dy. Gas above the slab pulls it with force τ(y + dy) dx, while gas below it contributes −τ(y) dx. Their sum is

(dτ/dy) dx dy.

Away from the ends of the land the velocity u depends on y alone. A gas element then keeps its speed as it moves along x, so it has no acceleration and the two forces cancel:

μ d²u/dy² = dp/dx. (A2)

The left side depends on y. The right side depends on x, because pressure is uniform across a thin horizontal gap apart from its negligible weight contribution. The two sides can be equal at every point only if both are constant. Hence dp/dx = Δp/L.

Two integrations of (A2) give

u = (Δp/2μL)y² + ay + b.

The fixed wall requires u(0) = 0, so b = 0. The moving wall requires u(h) = U, so

a = U/h − Δp h/(2μL).

Substitution gives

u = Uy/h − (Δp/2μL)y(h − y). (A3)

The first term is the drag of the wall. The second is the return flow driven by pressure, and its negative sign follows from the higher pressure at x = L.

**Net flow**

Let q be the volume flow per unit width. The two integrals needed are

∫₀ʰ y dy = h²/2,

∫₀ʰ y(h − y) dy = h³/2 − h³/3 = h³/6.

Therefore

q = Uh/2 − Δp h³/(12μL). (A4)

Setting q to zero and multiplying by 12μL/h³ gives Δp = 6μUL/h², which is (A1). Since q falls linearly with Δp, there is one balancing pressure.

It is useful to measure the applied pressure by the ratio

r = Δp/Δp₀.

Dividing (A4) by h gives the mean velocity

ū = (U/2)(1 − r). (A5)

With no opposing pressure the mean velocity is U/2. It is zero at r = 1 and negative for r greater than one. If the wall stops while Δp is held at the balancing value for the former speed U, the drag term disappears and the mean velocity becomes −U/2. A controller that holds the pressure during a stop therefore sends purge gas into the precursor zone.

The sign convention also covers the land on the other side of a precursor slot, where the substrate travels from purge gas towards precursor. There the drag already carries purge gas into the slot. If the purge pressure exceeds the precursor pressure by Δp₀ on that side, the pressure difference assists the drag. In the coordinate along the wall motion this is r = −1, and (A5) gives ū = U, directed into the slot.

**The circulation that remains**

With η = y/h, the factor in the second term of (A3) is

Δp h²/(2μL) = 3rU,

so the velocity becomes

u/U = η − 3rη(1 − η) = η[1 − 3r(1 − η)]. (A6)

For r greater than 1/3 the bracket is negative near η = 0, so gas next to the head moves backwards. The velocity changes sign at

η = 1 − 1/(3r).

The layer that still moves forward has thickness h/(3r). A larger opposing pressure makes this layer thinner, but with no slip a finite pressure cannot remove it, because the gas at the substrate must move with the substrate.

At balance, r = 1 and

u/U = 3η² − 2η. (A7)

The sign changes at η = 2/3. The derivative 6η − 2 vanishes at η = 1/3, where u = −U/3; this is the strongest return velocity. The forward flow per unit width is

Uh ∫ from 2/3 to 1 of (3η² − 2η) dη
= Uh[η³ − η²] from 2/3 to 1
= Uh[0 − (8/27 − 12/27)]
= 4Uh/27.

An equal flow returns through the other two thirds of the gap. Compared with the drag flow Uh/2 at r = 0, the forward stream carries the fraction (4/27)/(1/2) = 8/27, or 0.296.

The wall stresses confirm the force balance. Differentiation of (A7) gives du/dy = −2U/h at the head and 4U/h at the substrate. The stress difference is 6μU/h, which equals hΔp₀/L. The shear stress at the substrate is four times its value μU/h without a pressure difference.

**Compressible gas**

The density of a gas changes along the gap when its pressure changes. For an isothermal ideal gas, density is proportional to p, and the steady mass flow is proportional to p times the local volume flow. In a thin gap, (A4) holds locally to leading order with Δp/L replaced by dp/dx. Conservation of mass then reads

p[Uh/2 − (h³/12μ) dp/dx] = K, (A8)

where K is constant along x and has the sign of the net mass flow. Solving for the gradient gives

dp/dx = 6μU/h² − 12μK/(h³p). (A9)

If K = 0, the gradient is 6μU/h² at every x, and integration over the land returns (A1). If K is positive, the last term lowers the gradient everywhere, because p is positive, and Δp is less than Δp₀. If K is negative, Δp is greater than Δp₀. Zero net mass flow and Δp = Δp₀ therefore imply each other within this leading-order model, even when the density change is large.

The result uses a viscosity independent of pressure, as in a dilute gas. It also neglects the small velocity across the gap that arises when density varies along circulating streamlines. Relative to the speed along the gap, this cross velocity is of order (h/L)(Δp/p). A numerical integration of (A8) tested a strong case, with p(0) = 0.5Δp₀. The flow vanished at r = 1, where the pressure triples along the land. It was forward at r = 0.9 and backward at r = 1.1. This case tests the algebra of (A8), not a regime reached in deposition. With the mean free path λ given in the example below, λ/h = (Δp₀/p)(h/6UL)√(πRT/2M), and for the example's speed, gap and land this is about 6 at p = 0.5Δp₀, far outside no-slip flow. A large density change without slip needs UL/h of order 10⁴ m/s, against 25 m/s in the example. With a slip length equal to λ, which varies as 1/p, an inlet value λ/h = 0.01 already moves the zero-flow point of this case to r = 0.97.

**Slip at the walls**

When the mean free path is not negligible beside h, gas at a wall moves relative to it. For a slip length ℓ at both walls,

u(0) = ℓu′(0),

u(h) = U − ℓu′(h),

where the prime means d/dy. The signs differ because the direction from the wall into the gas is +y at the head and −y at the substrate.

Write G = Δp/L. The general solution is again u = Gy²/(2μ) + ay + b. The first condition gives b = ℓa. The second gives

Gh²/(2μ) + ah + ℓa = U − ℓ(Gh/μ + a).

Collecting the terms in a,

a(h + 2ℓ) = U − (Gh/2μ)(h + 2ℓ).

The integrated flow is

q = Gh³/(6μ) + ah²/2 + ℓah
= Gh³/(6μ) + ah(h + 2ℓ)/2
= Gh³/(6μ) + Uh/2 − (Gh²/4μ)(h + 2ℓ)
= Uh/2 − (Gh³/12μ)(1 + 6ℓ/h).

Equal slip at both walls leaves the drag flow unchanged and makes the pressure-driven flow easier. The balance becomes

Δp = 6μUL/[h²(1 + 6ℓ/h)]. (A10)

Numerical solutions of the force balance with zero net flow agreed with this factor at ℓ/h = 0, 0.01 and 0.1. The slip condition describes small departures from no slip. At low pressure, where the mean free path approaches the gap height, (A10) should not be used.

**Errors in the gap height**

Suppose that the substrate is flat but the head is slightly inclined, so that h depends slowly on x. Zero net flow requires the local gradient 6μU/h(x)² at each position. For a linear change from h₁ to h₂,

h(x) = h₁ + (h₂ − h₁)x/L,

and the change of variable from x to h gives

∫₀ᴸ dx/h² = [L/(h₂ − h₁)](1/h₁ − 1/h₂) = L/(h₁h₂).

The balancing pressure is therefore

Δp = 6μUL/(h₁h₂). (A11)

A taper from 90 to 110 µm, compared with a uniform gap of 100 µm, raises the balance by 10000/9900 − 1, or 1.01%.

A uniform error matters far more. At fixed applied pressure, speed, viscosity and land length, r is proportional to h². If the pressure was set for 100 µm, a true gap of 90 µm gives r = 0.81 and a gap of 110 µm gives r = 1.21. By (A5), the errors leave 19% of the original drag velocity going forward in the first case and 21% going backward in the second.

**Flow example**

The example represents atmospheric-pressure spatial deposition of HfO2 in nitrogen. The inputs are rough typical values: T = 473 K, p = 760 Torr, h = 100 µm, L = 5 mm, U = 0.5 m/s and μ = 2.5 × 10⁻⁵ Pa s. In SI units,

Δp₀ = 6(2.5 × 10⁻⁵)(0.5)(5 × 10⁻³)/(10⁻⁴)² = 37.5 Pa.

This is 0.281 Torr, or 0.037% of the gas pressure, so the density is nearly constant along the land. Without opposing pressure the mean velocity is 0.25 m/s. At balance, gas moves backward below a height of 66.7 µm, with a strongest return velocity of 0.167 m/s at 33.3 µm. It moves forward in the remaining third.

The mean free path follows from the kinetic relation μ = ρvλ/2, where ρ = pM/(RT) is the density, v = √(8RT/πM) is the mean molecular speed, M is the molar mass and R is the gas constant. Solving for λ gives

λ = (μ/p)√(πRT/2M).

For M = 28 g/mol this is 116 nm. Taking ℓ = λ as an estimate for walls that scatter molecules diffusely, 6ℓ/h = 0.007, and slip lowers the balancing pressure by about 0.7%. The kinetic-theory value for diffuse walls, ℓ ≈ 1.15λ, gives 0.8%.

The Reynolds number Re = ρUh/μ is 1.44. Near an end of the land the profile is still developing. The time for momentum to diffuse across the gap, ρh²/μ, divided by the passage time L/U, is Re h/L = 0.029. The inertial pressure scale at an end, compared with the balancing pressure, is

ρU²/Δp₀ = Re h/(6L) = 0.005.

Viscous end regions about one gap height long suggest a correction of order h/L, or 2%. As one illustration, creeping flow with zero net flow past square steps into recesses four to six gaps deep adds about 0.7h of effective land length at each end, which raises the balancing pressure by about 3%. These are scales, not bounds, and their numerical factors depend on the slot shapes. They are small beside the effect of a 10% error in the gap.

**B. Precursor leakage and the choice of pressure**

This part retains the head at y = 0, the substrate at y = h moving at speed U in the +x direction, and a land from x = 0 to x = L. The pressure ratio is r = Δp/Δp₀, with Δp₀ = 6μUL/h². With η = y/h, Part A gives

u/U = η − 3rη(1 − η), ū = (U/2)(1 − r). (B1)

At r = 1 the mean velocity ū is zero, but a forward stream and a return stream remain. The aim is to find how much precursor passes from the precursor zone to the purge zone.

**Transport in the gap**

Let c(x, y) be the precursor concentration and D its diffusivity in the carrier gas. The precursor is dilute, so it does not alter the flow, and the carrier density is taken as constant. The walls neither absorb nor release precursor. In the steady state,

u ∂c/∂x = D(∂²c/∂x² + ∂²c/∂y²), (B2)

with ∂c/∂y = 0 at both walls. Angle brackets denote an average across the gap. The mean precursor flux along x is

J = ⟨uc⟩ − D d⟨c⟩/dx. (B3)

Averaging (B2) removes the cross-gap diffusion term, because no precursor crosses the walls. The result is dJ/dx = 0, so J is the same at every x.

Zero mean gas velocity does not make ⟨uc⟩ zero. The forward stream comes from the precursor-rich end and the return stream from the purge end. At a given x the forward stream therefore carries the higher concentration. Diffusion across the gap reduces this difference but does not remove it.

Separate the mean and varying parts:

c = C(x) + c̃(x, y), ⟨c̃⟩ = 0,

u = ū + ũ(y), ⟨ũ⟩ = 0.

The products of a mean and a varying part average to zero, so

⟨uc⟩ = ūC + ⟨ũc̃⟩. (B4)

To find c̃, subtract the gap average of (B2) from (B2) itself:

ũ dC/dx + u ∂c̃/∂x − ⟨ũ ∂c̃/∂x⟩ = D(∂²c̃/∂x² + ∂²c̃/∂y²).

Let Λ be the length over which C changes. When Λ is much greater than h, the second x derivative is smaller than the second y derivative by (h/Λ)². The terms containing ∂c̃/∂x are smaller than cross-gap diffusion by a factor of order Uh²/(DΛ). If both factors are small, the leading balance is

ũ dC/dx = D ∂²c̃/∂y². (B5)

Shear creates the concentration difference at the rate on the left, and diffusion across the gap removes it.

An opposing pressure Δp₀ stops the net gas flow but leaves a forward and a return stream that can carry precursor, and (B5) gives the leading balance for the concentration difference between them. It remains to solve this balance for the effective diffusivity, calculate the leakage through the land and choose the applied pressure.
